# Dissolution rate from the laser fringe period: a half fringe counted as a whole one

A laser beam reflected from a dissolving resist film gives a signal that rises and falls as the film thins. The time per fringe yields the dissolution rate, provided that one fringe is counted as one full period.

## Setting and conventions

A PMMA film on a flat substrate dissolves in a ketone developer. The model rests on these premises:

- The film is uniform and transparent, with parallel faces and an assumed refractive index $n$ = 1.5.
- The developer is uniform and transparent, with an assumed index $n_d$ = 1.4.
- The film meets the developer at a sharp front, without a swollen layer, and the front recedes at a constant rate $R>0$ from time zero until the film has cleared.
- The beam is a monochromatic plane wave, polarised perpendicular to the plane of incidence. The substrate returns no light from its rear face.

The vacuum wavelength is $\lambda$ = 633 nm. The angle of incidence $\theta$ = 20° is measured inside the developer, from the surface normal. Fields vary in time as $e^{-i\omega t}$. The film thickness is $d(t)=d_0-Rt$, with a separately measured starting value $d_0$ = 500 nm.

The readings of this worked example are:

| Event | Time (s) |
|---|---|
| maximum | 15 |
| minimum | 45 |
| maximum | 75 |
| minimum | 105 |
| film cleared | 135 |

The symbol $T$ denotes the full fringe period, and $\tau$ denotes the time between a maximum and the next minimum.

## Wrong attempt

**This attempt is wrong. One of its four lines contains the slip, and its final rate must not be used.**

**Line 1.** The component of the wave vector along the surface is the same in the developer and in the film. It equals $(2\pi/\lambda)\,n_d\sin\theta$. The component along the normal inside the film is therefore

$$k_z=\frac{2\pi}{\lambda}N,\qquad N=\sqrt{n^2-n_d^2\sin^2\theta}.$$

For the model film, $N$ = 1.422.

**Line 2.** One round trip through the film adds the phase $\delta=2k_zd=4\pi Nd/\lambda$. A full fringe changes $\delta$ by $2\pi$, so it corresponds to a removed thickness

$$\Delta d=\frac{\lambda}{2N}.$$

This is 223 nm.

**Line 3.** The signal runs from its maximum at 15 s to its minimum at 45 s. That is one fringe, so $T$ = 30 s.

**Line 4.** The rate is the removed thickness divided by the period:

$$R_\text{wrong}=\frac{\lambda}{2N\tau}.$$

The wrong answer is $R_\text{wrong}$ = 7.42 nm/s.

## The symptom

The rate has to agree with the thickness of the film. At a constant rate, the thickness removed by the time of clearing is the rate times the clearing time. The wrong rate gives

$$R_\text{wrong}\,t_\text{clear}$$

= 1002 nm. The film was 500 nm thick at the start. The attempt has dissolved more resist than there was, by a factor of 2.00.

The trace itself gives a second symptom. If the film thinned at $R_\text{wrong}$, the signal would repeat each time a thickness $\Delta d$ had gone, that is, after

$$\frac{\Delta d}{R_\text{wrong}}=\tau.$$

Successive minima would then lie 30 s apart. The recorded minima lie 60 s apart.

## The faulty line

Line 3 is at fault. A period is the time after which the signal repeats. At a minimum the signal has not returned to the value that it had at the preceding maximum, so the interval between them cannot be a period.

Lines 1 and 2 stand. Line 4 divides the thickness of a full fringe by the duration of a smaller part of one. To mend it, we need the phase change between a maximum and the next minimum.

## Mended derivation

### Step 1: add up the reflected waves

Let $r_1$ be the amplitude reflection coefficient at the developer–film interface, seen from the developer. Both media are transparent and $n_d\sin\theta<n$, so $r_1$ is real. Let $r_2=s\,e^{i\varphi}$ be the coefficient at the film–substrate interface, seen from the film. Its phase $\varphi$ allows for an absorbing substrate. The premises on the interfaces are $0<|r_1|<1$ and $0<s<1$.

Seen from inside the film, the upper interface reflects with $-r_1$. The product of its two transmission coefficients is $1-r_1^2$. The waves that leave the film after one, two, three and more round trips form a geometric series:

$$r=r_1+(1-r_1^2)\,r_2e^{i\delta}\sum_{m=0}^{\infty}\left(-r_1r_2e^{i\delta}\right)^m
=\frac{r_1+r_2e^{i\delta}}{1+r_1r_2e^{i\delta}}.$$

The series converges because $|r_1|s<1$.

### Step 2: locate the extrema

Put $\psi=\delta+\varphi$. The reflected fraction of the power is

$$P=|r|^2=\frac{r_1^2+s^2+2r_1s\cos\psi}{1+r_1^2s^2+2r_1s\cos\psi}.$$

Treat $P$ as a function of $u=\cos\psi$. Its derivative is

$$\frac{dP}{du}=\frac{2r_1s\,(1-r_1^2)(1-s^2)}{(1+r_1^2s^2+2r_1su)^2}.$$

Under the stated premises this derivative is nonzero and keeps one sign, that of $r_1$. Hence $P$ is a strictly monotonic function of $\cos\psi$. Its extrema in $\psi$ lie where $\cos\psi=+1$ or $\cos\psi=-1$. One of these values gives the maxima and the other gives the minima.

A maximum and the next minimum are therefore separated by a phase change of $\pi$. Two successive maxima, or two successive minima, are separated by $2\pi$. Multiple reflections change the shape of the fringe but leave these separations unchanged.

### Step 3: turn phase into rate

The phase $\varphi$ is constant during dissolution, so

$$\frac{d\psi}{dt}=\frac{4\pi N}{\lambda}\,\frac{dd}{dt}=-\frac{4\pi N}{\lambda}R.$$

The minus sign says that the phase falls as the film thins. Over a full period its magnitude changes by $2\pi$:

$$\frac{4\pi N}{\lambda}RT=2\pi.$$

Solving for the rate gives

$$\boxed{R=\frac{\lambda}{2T\sqrt{n^2-n_d^2\sin^2\theta}}}$$

For a maximum and the next minimum, the phase change is $\pi$ and the elapsed time is $\tau=T/2$. The same rate then reads

$$R=\frac{\lambda}{4N\tau}.$$

More generally, number the successive extrema of either kind, starting from zero at time $t_0$. If extremum number $m$ occurs at $t_m$, the phase has changed by $m\pi$, and

$$R=\frac{m\lambda}{4N\,(t_m-t_0)}.$$

This form removes the need to name a period. It counts intervals between extrema, not the extrema themselves.

### Step 4: insert the readings

The two maxima at 15 s and 75 s give $T$ = 60 s. The mended rate is

$$R=\frac{\lambda}{2NT}$$

= 3.71 nm/s.

The four extrema span three intervals between 15 s and 105 s. With $m=3$ the general form gives 3.71 nm/s, in agreement with the result from the two maxima.

### Step 5: check against the film and the trace

By the time of clearing, the mended rate removes 501 nm. This differs from the measured starting thickness by 0.96 nm, which is less than one percent of that thickness. The first symptom has gone.

The trace can also be computed forward from the rate. Take a substrate with an assumed real index $n_s$ = 4, and define

$$g_0=n_d\cos\theta,\qquad g_1=N,\qquad g_2=\sqrt{n_s^2-n_d^2\sin^2\theta}.$$

For the chosen polarisation the interface coefficients are

$$r_1=\frac{g_0-g_1}{g_0+g_1},\qquad r_2=\frac{g_1-g_2}{g_1+g_2}.$$

Both are real, so $r_2$ takes the place of $s$ in the formula for $P$, with $\varphi=0$. Inserting $d(t)=d_0-Rt$ with the mended rate and searching numerically for the extrema of $P$ gives a minimum at 44.7 s, a maximum at 74.7 s and a minimum at 104.7 s. Each lies within one percent of the corresponding reading. The minima are 60.0 s apart, which is the recorded full period. The second symptom has gone too.

## Size of the error

Dividing the wrong result by the mended one gives

$$\frac{R_\text{wrong}}{R}=\frac{T}{\tau}=2.$$

The wavelength, the indices and the angle cancel. The slip therefore doubles the rate whatever their values, under the premises used here. The relative error is $+100\,\%$.

For the model film the rate is too high by 3.71 nm/s. The effect on the thickness still to be dissolved follows from $R\,(t_\text{clear}-t)$:

| Time (s) | From the wrong rate (nm) | From the mended rate (nm) |
|---|---|---|
| 15 | 891 | 445 |
| 45 | 668 | 334 |
| 75 | 445 | 223 |
| 105 | 223 | 111 |

In the first row, the wrong rate leaves more film to be dissolved than was present at the start.

The slip also shortens a development time planned from the rate. The wrong rate predicts clearing after

$$t_\text{wrong}=\frac{d_0}{R_\text{wrong}}$$

= 67.4 s. The mended rate predicts 135 s. If development stopped at $t_\text{wrong}$, the remaining thickness would be

$$d_0-R\,t_\text{wrong}=d_0-\frac{d_0}{2}=\frac{d_0}{2}.$$

For this film that is 250 nm: half of the resist would still be on the substrate.

To read a period from the trace, take the time from maximum to maximum or from minimum to minimum. If the record holds one maximum and one neighbouring minimum, use $R=\lambda/(4N\tau)$.